Closing a Wilson loop with position-dependent Bloch phases

**The argument under comment**

The manuscript considers a chain of period a = 5 Å with two orthonormal orbitals per cell, at τ_A = 0.5 Å and τ_B = 2.0 Å. The on-site energies are −0.5 and +0.5 eV, and the hoppings are 1.5 eV within a cell and 1.0 eV between cells. The lower band is filled. Its Wannier centre is computed from a Wilson loop, a product of overlaps between neighbouring k-points, and is reported as −0.281 Å modulo a. The loop is closed with this reasoning: "k₀ and k₀ + G, with G = 2π/a, are the same point of the Brillouin zone, so the last vector is u(k₀) again. Since the closed product does not depend on the phases of the eigenvectors, nothing else can matter."

The phase independence is real. The question is whether the vector u, in the convention used, returns to itself.

**A case with a known answer**

The manuscript writes its Bloch states with position-dependent phases,

ψ_k = Σ_{R,j} exp[ik(Ra + τ_j)] u_j(k) |R,j⟩,  (1)

where R numbers the cells. Take one orbital per cell, at τ = 2 Å. Then u = 1 at every k and every overlap is 1, so the manuscript's loop has phase zero and puts the centre at 0. But the Wannier function is the orbital itself, and its centre is 2 Å. The position has been lost, and the closing is the one place where it could have entered.

**What returns after one period**

The Bloch state returns, and its phase can be chosen so that ψ_{k+G} = ψ_k. In (1), exp(iGRa) = 1, but exp(iGτ_j) is in general not 1. Equal coefficients of |R,j⟩ therefore require

u_j(k+G) = exp(−iGτ_j) u_j(k), or u(k+G) = V†u(k), with V = diag[exp(iGτ_j)].  (2)

The Hamiltonian agrees. With (1), its matrix is

H_ij(k) = Σ_R t_ij(R) exp[ik(Ra + τ_j − τ_i)],

where t_ij(R) is the matrix element between orbital i in cell 0 and orbital j in cell R. Raising k by G multiplies H_ij by exp[iG(τ_j − τ_i)], so H(k+G) = V†H(k)V. If u is an eigenvector of H(k), V†u is one of H(k+G) with the same energy; u itself in general is not. Diagonalizing afresh at k₀ + G is no remedy, because the new eigenvector carries an arbitrary phase that nothing cancels.

**Where the centre needs this condition**

Take the position operator as diagonal in the orbitals, with values Ra + τ_j, and let the band be isolated. With u normalized and smooth in k, the Wannier function of cell 0 has the components

w(R,j) = (a/2π) ∫ dk exp[ik(Ra + τ_j)] u_j(k), k from k₀ to k₀ + G.

Multiplying by Ra + τ_j is the same as applying −i∂_k to the exponential. Integration by parts gives

(Ra + τ_j) w(R,j) = −i(a/2π) [exp[ik(Ra + τ_j)] u_j(k)] at the limits + (a/2π) ∫ dk exp[ik(Ra + τ_j)] i∂_k u_j(k).

The boundary term vanishes because of (2). Now multiply by w*(R,j) and sum over R and j. Within one zone Σ_R exp[i(k−k′)Ra] = (2π/a) δ(k−k′), which leaves

x = (a/2π) ∫ A dk, A = i⟨u|∂_k u⟩.  (3)

A is real because u is normalized. On a mesh of N points with spacing Δ = G/N,

⟨u(k)|u(k+Δ)⟩ = 1 + Δ⟨u|∂_k u⟩ + O(Δ²) = exp(−iΔA) + O(Δ²).

The N neglected terms add up to at most O(Δ), so on a fine mesh

x = −(a/2π) arg Π modulo a, Π = ⟨u_0|u_1⟩⟨u_1|u_2⟩ … ⟨u_{N−1}|V†u_0⟩.  (4)

Each u_n occurs once as a bra and once as a ket, so its phase cancels. It also cancels if V† is omitted. Phase independence therefore cannot tell the two closings apart.

**The size of the error**

The two products differ in the last factor alone:

Π_plain/Π = ⟨u_{N−1}|u_0⟩ / ⟨u_{N−1}|V†u_0⟩.

As the mesh is refined, u_{N−1} tends to V†u_0 up to a phase that cancels in the ratio. The denominator then tends to 1, and the numerator to

⟨V†u_0|u_0⟩ = ⟨u_0|V|u_0⟩ = Σ_j |u_j(k₀)|² exp(iGτ_j) ≡ Z(k₀).

Hence, for Z ≠ 0,

x_plain = x − (a/2π) arg Z(k₀) modulo a.  (5)

For the manuscript's chain the weights follow from a 2×2 matrix with diagonal −m, +m and off-diagonal element f. Its lower energy is −ε, with ε² = m² + |f|². The first row of the eigenvalue equation gives f u_B = (m − ε)u_A, so

|u_B|²/|u_A|² = (ε − m)²/|f|² = (ε − m)/(ε + m), and |u_A|² = (1 + m/ε)/2.

At k₀ = 0, m = 0.5 eV and f = 1.5 + 1.0 = 2.5 eV. The weights are 0.598 on A and 0.402 on B. The angles Gτ_j are 36° and 144°, so

Re Z = (0.598 − 0.402) cos 36° = 0.159,
Im Z = (0.598 + 0.402) sin 36° = 0.588.

Thus arg Z = 1.307 rad, and the shift is −(5 Å/2π) × 1.307 = −1.040 Å. The correct loop gives 0.759 Å (0.75947 Å to five places), and 0.759 − 1.040 = −0.281 Å, the manuscript's value. Two calculations without a loop also give 0.759 Å: a Wannier function summed explicitly from Bloch states, and the projected position operator of a long open chain. The numerical check makes both comparisons.

**Signs that were available**

The modulus of the last overlap should approach 1 on a fine mesh. With plain closing it approaches |Z|: it is 0.597 for 20 points and 0.609 for 4000.

The result should not depend on the starting point. At k₀ = 0, G/4 and G/2 plain closing on 4000 points gives −0.281, −0.210 and 0.123 Å (the last tends to 0.124 Å on finer meshes, as (5) predicts), because |f|, and with it the weights in Z, changes along the zone. The correct loop gives 0.759 Å each time.

If all orbitals move by s, the centre must move by s. H(k) contains only differences of the τ_j, so the vectors u_n do not change. In (4), V† gains the factor exp(−iGs), which raises x by s. The plain product has no such factor. For s = 0.7 Å the correct centre moves to 1.459 Å, while the plain value stays at −0.281 Å.

By (5), plain closing is harmless when arg Z = 0 modulo 2π, for instance when every τ_j is a lattice vector. If all orbitals share one position τ, the error is a rigid shift by −τ, which amounts to moving the origin.

**The convention in which u does repeat**

The manuscript's premise fits other coefficients, C_j = exp(ikτ_j)u_j, which leave only exp(ikRa) in (1). By (2), C(k+G) = C(k). But differentiating C_j also differentiates its phase:

i Σ_j C_j* ∂_k C_j = i Σ_j u_j* ∂_k u_j − Σ_j τ_j |u_j|².

With W_j the average of |u_j|² over the zone, the unmodified loop of C therefore gives

x_cell = x − Σ_j τ_j W_j.

This is the mean cell coordinate Ra, with the positions inside the cell left out. Here Σ_j τ_j W_j = 0.5 × 0.669 + 2.0 × 0.331 = 0.997 Å, and x_cell = 0.7595 − 0.9970 = −0.2375 Å. It does not depend on the phases of the eigenvectors, but it does depend on how the orbitals are grouped into cells: counting each B orbital as part of the next cell adds aW_B = 1.66 Å. It is neither the centre nor the manuscript's number.

The positions can be restored in every link, since

u_j*(k) u_j(k+Δ) = C_j*(k) exp(−iΔτ_j) C_j(k+Δ).

With these factors in all N links, including the last, the loop of C closes periodically and returns 0.759 Å. Either this form or (4) would correct the manuscript.

**Why quantized values do not expose the error**

Let the on-site energies be equal. Inversion about the midpoint c = (τ_A + τ_B)/2 of the bond within a cell exchanges A and B, so x and 2c − x must agree modulo a. Hence x is c or c + a/2. If the hopping within the cell is the stronger, the other can be reduced to zero without closing the gap, which leaves the lower state of an isolated pair of orbitals, centred at c. If the hopping between cells is the stronger, the same reasoning gives c + a/2. For our positions these are 1.25 and 3.75 Å.

Both weights are now 1/2, so

Z = [exp(iGτ_A) + exp(iGτ_B)]/2 = exp(iGc) cos[G(τ_B − τ_A)/2].

For orbitals less than a/2 apart the cosine is positive and arg Z = Gc. Plain closing then reports 0 or a/2, wherever the orbitals sit. The two values look properly quantized, and their difference is right. At a separation of a/2 the cosine vanishes and (5) does not apply. Since u_{N−1} differs from V†u_0 by a term of order Δ, the last overlap of the plain loop then shrinks in proportion to Δ (its modulus is 0.000079 for 4000 points), and its phase is fixed by that term rather than by Z.

**Several bands**

For several filled bands, let the columns of U(k) be their vectors u. A state in the filled space has the k-space components Uf, where f(k) is a column of amplitudes. By the integration by parts above, position acts on Uf as i∂_k. Projecting back with U† gives the eigenvalue equation

i∂_k f + A f = x f, A = iU†∂_k U.

Its solution over one period is f(k₀+G) = exp(−iGx) T f(k₀), where T is the ordered product of factors 1 + iΔA, later k to the left. If U(k₀+G) = V†U(k₀), then f must be periodic, so T has the eigenvalue exp(iGx). The overlap matrices U†(k)U(k+Δ) ≈ 1 − iΔA, multiplied with later k to the right, form T†. Their product therefore has eigenvalues exp(−iGx), and its last factor is U_{N−1}†V†U_0.

This gives a sharp test of a code. If all bands are kept, U_nU_n† = 1 and the product collapses to U_0†V†U_0 on any mesh. Its eigenvalues exp(−iGτ_j) return the orbital positions. Plain closing gives the unit matrix, and so places every centre at 0.

**Hybrid centres and the Chern number**

The manuscript might answer that its closing gives correct Chern numbers. In the following model it does. Let q be k_y times the period along y, with both orbitals at the same y. The on-site energies are ∓0.8 sin q eV, and the hoppings are 1 + 0.5 cos q eV within a cell and 1 − 0.5 cos q eV between cells. At each q, the x-loop gives a hybrid centre x(q), in Å modulo a:

q = 0: correct 1.250, plain 0.000
q = π/2: correct 0.287, plain −0.587
q = π: correct 3.750, plain 2.500
q = 3π/2: correct 2.213, plain 0.587

Followed continuously, both sets move by −a per cycle of q. With the Berry curvature ∂_{k_x}A_y − ∂_{k_y}A_x, the Chern number is its zone integral divided by 2π. The first term integrates to zero over k_x, because V does not depend on k_y and A_y is therefore periodic. The second gives minus the change of ∫A_x dk_x = 2πx/a. Hence the Chern number is −(−1) = +1, as a separate sum of plaquette fluxes confirms.

The error does not wind, for a geometric reason. The two weights add to 1, so Z lies on the chord joining exp(iGτ_A) and exp(iGτ_B). Unless the orbitals are a/2 apart modulo a, this chord misses zero. Here arg Z stays between Gτ_A and Gτ_B, and the plain centre lies between 0.5 and 2.0 Å below the correct one, by an amount that varies with q. With three or more orbitals Z lies in a polygon, which may contain zero, and this protection is no longer assured. A correct Chern number is thus no evidence that the centres are correct.

Computed values

```
Centres are modulo a, shown in the window [-1, 4) angstrom
Period a: 5.0000 angstrom
One orbital: position: 2.0000 angstrom
One orbital: correct closing: 2.0000 angstrom
One orbital: plain closing: 0.0000 angstrom
Two-orbital chain: tau_A, tau_B: 0.5000, 2.0000 angstrom
On-site energies A, B: -0.5000, 0.5000 eV
Hopping within, between cells: 1.5000, 1.0000 eV
Centre of explicit Wannier function: 0.7595 angstrom
Centre from open-chain projected position: 0.7595 angstrom
Centre, correct closing: 0.7595 angstrom
Centre, plain closing, k0=0: -0.2807 angstrom
Weights A, B at k0=0: 0.5981, 0.4019
Z at k0=0: real, imaginary part: 0.1587, 0.5878
Z at k0=0: modulus: 0.6088
Z at k0=0: argument: 1.3071 rad
Predicted shift -(a/2pi) arg Z: -1.0402 angstrom
Last-link modulus, 20 points: correct, plain: 0.9999, 0.5973
Last-link modulus, 100 points: correct, plain: 1.0000, 0.6065
Last-link modulus, 4000 points: correct, plain: 1.0000, 0.6088
Starting points k0/G: 0.0000, 0.2500, 0.5000
Correct centres for these k0: 0.7595, 0.7595, 0.7595 angstrom
Plain-closing centres for these k0: -0.2807, -0.2101, 0.1232 angstrom
Error-formula centres for these k0: -0.2807, -0.2100, 0.1237 angstrom
Common shift of orbitals: 0.7000 angstrom
After shift: correct, plain: 1.4595, -0.2807 angstrom
Zone-averaged weights A, B: 0.6687, 0.3313
Sum of tau_j times mean weight: 0.9970 angstrom
Cell-phase loop without positions: -0.2375 angstrom
Cell-phase loop with link factors: 0.7595 angstrom
Equal on-site, hoppings 1.5/1.0 and 1.0/1.5 eV: correct: 1.2500, 3.7500 angstrom
Same two chains: plain closing: 0.0000, 2.5000 angstrom
Orbitals a/2 apart: plain last-link modulus: 0.000079
Three-orbital chain: positions: 0.5000, 2.0000, 3.8000 angstrom
Two filled bands: correct closing: 0.4914, 2.1654 angstrom
Two filled bands: open chain: 0.4914, 2.1654 angstrom
Two filled bands: plain closing: 0.0009, 0.1035 angstrom
All three bands: correct closing: 0.5000, 2.0000, 3.8000 angstrom
All three bands: plain closing: 0.0000, 0.0000, 0.0000 angstrom
Hybrid centres (angstrom): q/pi, correct, ribbon, plain
  0.00  1.250  1.250  0.000
  0.25  0.843  0.843  -0.122
  0.50  0.287  0.287  -0.587
  0.75  -0.448  -0.448  3.588
  1.00  3.750  3.750  2.500
  1.25  2.948  2.948  1.412
  1.50  2.213  2.213  0.587
  1.75  1.657  1.657  0.122
Chern number from plaquettes: 1.000
Winding x/a per q cycle: correct, plain: -1.000, -1.000
```
